**Terminal diameter of a photoetched quantum dot: numerical tests**

The program tests $d^*=4A/(B+\sqrt{B^2+4A\Delta})$, where $\Delta$ is the photon energy minus the bulk gap, $A/R^2$ is the confinement energy and $-B/R$ the first-order electron-hole attraction at radius $R$. It asserts that the Coulomb coefficient agrees with a Fourier integral, and that $d^*$ and its slope agree with roots found from finite-difference states and explicit Coulomb integrals. Further assertions cover the small-radius behaviour of the pair correlation energy, the finite-wall electron energy and the surface-polarization coefficients. The rate equation is used to test the etching time, the logarithmic law for a narrow 2.5 meV tail, and the convergence of dots starting at 5 and 6 nm. For 420 nm light and the chosen parameters, the output gives $d^*=3.77$ nm, reached from 6 nm in 2.23 h under constant absorption. If only these two uncorrelated lines absorbed, the passage from the 1P-1P to the 1S-1S crossing would last 598 h, against 8.5 h with a 10% continuous background. Coulomb mixing brightens the 1S-2S level between them, which shortens the passage without a background to about 80–90 h. With the Coulomb term kept at its hard-wall value, finite 3 eV walls move the boundary to 2.52 nm, and walls, polarization and correlation together give 2.71 nm. This overstates the effect of the walls: with the Coulomb energy of the densities that spread into them, the two values are 2.73 and 2.90 nm.

## Numerical verification

```python
# RESULT UNDER TEST: the diameter at which a photoetched quantum dot goes dark,
#   d* = 4A / (B + sqrt(B^2 + 4 A Delta)),  Delta = photon energy - bulk gap > 0,
# from gap(R) = Eg + A/R^2 - B/R, A = pi^2/(2 mu), B = C/eps (Hartree units).
# R: radius; mu: reduced mass; eps: permittivity; C: Coulomb coefficient of
# two 1S densities in a hard-walled sphere. Rates are in nm, eV and seconds.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal, eigvalsh
from scipy.optimize import brentq
from scipy.special import sici, eval_legendre

HA = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9

# ---- chosen model parameters
eg_ev, me, mh, eps, eps_out = 2.5, 0.2, 0.7, 6.0, 1.8
wavelength = 420.0            # nm
irradiance = 10.0             # mW/cm2
sigma = 1e-15                 # cm2, absorption cross-section of one dot
eta = 0.01                    # formula units removed per absorbed photon
omega_unit = 0.05             # nm3 per formula unit
tail = 0.025                  # eV, exponential absorption tail
line_width = 0.05             # eV, Gaussian standard deviation
background = 0.1              # continuous absorption relative to the 1S peak
wall_ev = 3.0                 # eV, electron and hole barriers
mass_out = 1.0


def photon_ev(lam):
    return sc.h * sc.c / (lam * 1e-9 * sc.e)


mu = me * mh / (me + mh)
w_ev = photon_ev(wavelength)
eg, w = eg_ev / HA, w_ev / HA
C = 2 - sici(2*np.pi)[0]/np.pi + sici(4*np.pi)[0]/(2*np.pi)
A, B = np.pi**2/(2*mu), C/eps


def gap(R):
    return eg + A/R**2 - B/R


def closed_diameter(photon, b=B, bulk=eg):
    return 4*A/(b + np.sqrt(b*b + 4*A*(photon-bulk)))


d_star = closed_diameter(w)
R_star = d_star/2
root_D = np.sqrt(B*B + 4*A*(w-eg))

# ---- Coulomb coefficient by a Fourier integral over the density
gx, gw = np.polynomial.legendre.leggauss(240)
x01, w01 = (gx+1)/2, gw/2
density = 2*np.sin(np.pi*x01)**2
q = (gx+1)*50
form = np.array([np.sum(w01*density*np.sinc(a*x01/np.pi)) for a in q])
C_fourier = 2/np.pi*np.sum(50*gw*form**2)
assert abs(C_fourier-C) < 1e-5

# ---- radial states by finite differences, pair Hamiltonian with L = 0
N, nmax, lmax = 800, 4, 4
h = 1/(N+1)
r = h*np.arange(1, N+1)
levels, states = [], []
for l in range(lmax+1):
    e, v = eigh_tridiagonal(1/h**2 + l*(l+1)/(2*r*r),
                            -0.5/h**2*np.ones(N-1), select="i",
                            select_range=(0, nmax-1))
    levels.append(e)
    states.append(v.T)
assert abs(levels[0][0]/(np.pi**2/2)-1) < 1e-4
chi_p = brentq(lambda z: np.tan(z)-z, 4.4, 4.6)
assert abs(levels[1][0]/(chi_p**2/2)-1) < 1e-4

low, high = np.minimum.outer(r, r), np.maximum.outer(r, r)
kernels = [(low/high)**k/high for k in range(2*lmax+1)]
block = nmax**2
V = np.zeros((block*(lmax+1), block*(lmax+1)))
for l in range(lmax+1):
    for m in range(l, lmax+1):
        product = (states[l][:, None, :]*states[m][None, :, :]).reshape(block, N)
        total = np.zeros((block, block))
        for k in range(m-l, l+m+1, 2):
            angular = 0.5*np.sum(gw*eval_legendre(l, gx)*eval_legendre(k, gx)
                                 * eval_legendre(m, gx))
            angular *= np.sqrt((2*l+1)*(2*m+1))
            total += angular*(product @ kernels[k] @ product.T)
        total = total.reshape(nmax, nmax, nmax, nmax)
        total = total.transpose(0, 2, 1, 3).reshape(block, block)
        V[l*block:(l+1)*block, m*block:(m+1)*block] = total
        V[m*block:(m+1)*block, l*block:(l+1)*block] = total.T
kinetic = np.concatenate([(e[:, None]/me + e[None, :]/mh).ravel()
                          for e in levels])
assert abs(V[0, 0]-C) < 1e-4


def numerical_gap(R):
    return eg + kinetic[0]/R**2 - V[0, 0]/(eps*R)


def correlation(R):
    H = np.diag(kinetic)/R**2 - V/(eps*R)
    return eigvalsh(H, subset_by_index=[0, 0])[0] - H[0, 0]


def numerical_diameter(photon):
    return 2*brentq(lambda R: numerical_gap(R)-photon, 0.5/BOHR, 8/BOHR)


assert abs(numerical_diameter(w)/d_star-1) < 1e-4
scan = np.geomspace(0.2, 100, 2000)*R_star
assert np.all((numerical_gap(scan) < w) == (scan > R_star))
step = 1e-3
slope_num = (numerical_diameter(w+step)-numerical_diameter(w-step))/(2*step)
slope = -d_star**2/(2*root_D)
assert abs(slope_num/slope-1) < 2e-3

# second-order pair energy must become independent of radius when R is small
a_ex, rydberg = eps/mu, mu/(2*eps**2)
corr_small = [correlation(s*a_ex)/rydberg for s in (0.05, 0.1)]
assert corr_small[0] < 0 and abs(corr_small[1]/corr_small[0]-1) < 0.1


# ---- finite walls with a mass step; s state
def wall_energy(R, m, barrier):
    def mismatch(k):
        kap = np.sqrt(max(0, 2*mass_out*(barrier-k*k/(2*m))))
        return (k/np.tan(k*R)-1/R)/m + (kap+1/R)/mass_out
    top = min(np.pi/R*(1-1e-9), np.sqrt(2*m*barrier)*(1-1e-12))
    k = brentq(mismatch, 1e-5/R, top)
    return k*k/(2*m)


barrier = wall_ev/HA
n_in = 500
step_r = R_star/n_in
cell = (np.arange(2*n_in)+0.5)*step_r
mass = np.where(cell < R_star, me, mass_out)
face = np.arange(1, 2*n_in)*step_r
flow = face**2/((mass[:-1]+mass[1:])/2)
flow_left = np.r_[0, flow]
flow_right = np.r_[flow, (2*R_star)**2/mass_out]
diag = (flow_left+flow_right)/(2*step_r**2*cell**2)
diag = diag + np.where(cell < R_star, 0, barrier)
off = -flow/(2*step_r**2*cell[:-1]*cell[1:])
e_grid = eigh_tridiagonal(diag, off, eigvals_only=True, select="i",
                          select_range=(0, 0))[0]
assert abs(e_grid/wall_energy(R_star, me, barrier)-1) < 2e-3


def wall_shift(R):
    return (wall_energy(R, me, barrier)+wall_energy(R, mh, barrier)
            - np.pi**2/(2*mu*R*R))


# ---- surface polarization: match potential and displacement at the surface
pol_sum = 0.0
for l in range(1, 81):
    a, b = np.linalg.solve([[1, -1], [eps*l, eps_out*(l+1)]],
                           [-1/eps, l+1])
    formula = (l+1)*(eps-eps_out)/(eps*(eps*l+eps_out*(l+1)))
    assert abs(a-formula) < 1e-10
    pol_sum += a*np.sum(w01*density*x01**(2*l))


def polarization(R):
    return pol_sum/R


def nonparabolic(R):
    t = np.pi**2/(2*me*R*R)
    return eg/2*(np.sqrt(1+4*t/eg)-1)-t


def shifted_diameter(extra):
    R = brentq(lambda s: gap(s)+extra(s)-w, 0.9/BOHR, 6/BOHR)
    return 2*R*BOHR


# ---- etching kinetics
flux = irradiance*1e-3/(w_ev*sc.e)
absorbed = flux*sigma
volume_rate = absorbed*eta*omega_unit
Rn, dn = R_star*BOHR, d_star*BOHR


def gap_nm(R):
    return gap(R/BOHR)*HA


def etch(d0, seconds, width, event=None):
    def speed(t, y):
        excess = max(0, gap_nm(y[0])-w_ev)
        return [-volume_rate/(4*np.pi*y[0]**2)*np.exp(-excess/width)]
    return solve_ivp(speed, (0, seconds), [d0/2], method="LSODA",
                     rtol=1e-9, atol=1e-11, events=event)


def reach(t, y):
    return y[0]-Rn


reach.terminal = True
time_formula = np.pi*(6.0**3-dn**3)/(6*volume_rate)
time_ode = etch(6.0, 1e6, tail, reach).t_events[0][0]
assert abs(time_ode/time_formula-1) < 1e-3

slope_ev_nm = root_D/R_star**2*HA/BOHR
k_rate = slope_ev_nm*volume_rate/(4*np.pi*Rn**2)


def drift_law(t, width):
    return width*np.log(1+k_rate*t/width)


sharp = tail/10
sharp_ode = gap_nm(etch(dn, 3600, sharp).y[0, -1])-w_ev
assert abs(sharp_ode/drift_law(3600, sharp)-1) < 0.03
hour_R = etch(dn, 3600, tail).y[0, -1]
day_R = etch(dn, 86400, tail).y[0, -1]
final5, final6, final3 = [2*etch(d, 86400, tail).y[0, -1] for d in (5, 6, 3)]
assert abs(final5-final6) < 0.05 and abs(final3-3) < 1e-3

# ---- bottleneck between the 1P-1P and 1S-1S crossings
C_p = V[block, block]


def gap_p(R):
    s = R/BOHR
    return (eg + kinetic[block]/s**2 - C_p/(eps*s))*HA


R_p = brentq(lambda R: gap_p(R)-w_ev, Rn, 8)


def lines(R):
    return (np.exp(-(gap_nm(R)-w_ev)**2/(2*line_width**2))
            + 3*np.exp(-(gap_p(R)-w_ev)**2/(2*line_width**2)))


def passage(floor):
    return quad(lambda R: 4*np.pi*R*R/(volume_rate*(lines(R)+floor)),
                Rn, R_p, limit=300)[0]/3600


line_time, filled_time = passage(0), passage(background)
line_min = np.min(lines(np.linspace(Rn, R_p, 2000)))
assert line_time > 5*filled_time


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Bulk gap", eg_ev, "eV")
print(f"Electron mass, hole mass: {me}, {mh} electron masses")
show("Reduced mass", mu, "electron masses")
print(f"Permittivity inside, outside: {eps}, {eps_out}")
show("Wavelength", wavelength, "nm")
show("Photon energy", w_ev, "eV", 5)
show("Photon excess over bulk gap", w_ev-eg_ev, "eV")
show("Coulomb coefficient C, closed form", C, "", 7)
show("Coulomb coefficient C, Fourier integral", C_fourier, "", 7)
show("A", A*HA*BOHR**2, "eV nm2", 5)
show("B", B*HA*BOHR, "eV nm", 5)
show("Terminal diameter, closed form", dn, "nm", 5)
show("Terminal diameter, closed form", d_star, "bohr", 5)
show("Terminal diameter, numerical gap", numerical_diameter(w)*BOHR, "nm", 5)
show("Kinetic energy at d*", A/R_star**2*HA, "eV")
show("Coulomb energy at d*", -B/R_star*HA, "eV")
show("Exciton radius eps/mu", a_ex*BOHR, "nm")
show("R*/exciton radius", R_star/a_ex)
show("Slope of d* with photon energy", slope*BOHR/HA, "nm/eV")
for lam in (400, 440, 460):
    show(f"d* at {lam} nm light", closed_diameter(photon_ev(lam)/HA)*BOHR, "nm")
show("Irradiance", irradiance, "mW/cm2")
show("Absorption cross-section", sigma, "cm2")
show("Absorbed photons per dot", absorbed, "1/s")
show("Units removed per absorbed photon", eta)
show("Volume per formula unit", omega_unit, "nm3")
show("Time from 6 nm to d*, formula", time_formula/3600, "h")
show("Time from 6 nm to d*, rate equation", time_ode/3600, "h")
show("Tail energy w", tail, "eV")
show("Gap rise 1 h after d*, log law", drift_law(3600, tail), "eV")
show("Gap rise 1 h after d*, rate equation", gap_nm(hour_R)-w_ev, "eV")
show("Diameter 1 h after d*", 2*hour_R, "nm")
show("Diameter 24 h after d*", 2*day_R, "nm")
print(f"After 24 h, starts 5, 6, 3 nm: {final5:.4f}, {final6:.4f}, {final3:.4f} nm")
show("1P-1P crossing diameter", 2*R_p, "nm")
show("Line width, standard deviation", line_width, "eV")
show("Lowest line absorption / 1S peak", line_min)
show("1P to 1S passage, lines only", line_time, "h")
show(f"1P to 1S passage, background {background}", filled_time, "h")
show("Wall height, both carriers", wall_ev, "eV")
for name, f in (("finite walls", wall_shift), ("polarization", polarization),
                ("correlation", correlation), ("nonparabolicity", nonparabolic)):
    print(f"With {name}: gap shift at d* {f(R_star)*HA:.4f} eV,"
          f" new d* {shifted_diameter(f):.3f} nm")
combined = shifted_diameter(lambda R: wall_shift(R)+polarization(R)+correlation(R))
show("d* with walls, polarization, correlation", combined, "nm")
show("d* if permittivity is 9", closed_diameter(w, C/9)*BOHR, "nm")
warm = closed_diameter(w, bulk=eg-0.0004*20/HA)*BOHR
show("d* change, 20 K warmer at -0.4 meV/K", warm-dn, "nm")
layer = omega_unit**(1/3)
show("Layer thickness", layer, "nm")
show("Gap rise on losing one layer at d*", gap_nm(Rn-layer)-w_ev, "eV")
show("Formula units in dot at d*", np.pi*dn**3/(6*omega_unit))
print("every check passed")
```

Printed output:

```
Bulk gap: 2.5 eV
Electron mass, hole mass: 0.2, 0.7 electron masses
Reduced mass: 0.1556 electron masses
Permittivity inside, outside: 6.0, 1.8
Wavelength: 420 nm
Photon energy: 2.952 eV
Photon excess over bulk gap: 0.452 eV
Coulomb coefficient C, closed form: 1.786073
Coulomb coefficient C, Fourier integral: 1.786073
A: 2.4173 eV nm2
B: 0.42865 eV nm
Terminal diameter, closed form: 3.7731 nm
Terminal diameter, closed form: 71.3 bohr
Terminal diameter, numerical gap: 3.7731 nm
Kinetic energy at d*: 0.6792 eV
Coulomb energy at d*: -0.2272 eV
Exciton radius eps/mu: 2.041 nm
R*/exciton radius: 0.9243
Slope of d* with photon energy: -3.335 nm/eV
d* at 400 nm light: 3.364 nm
d* at 440 nm light: 4.33 nm
d* at 460 nm light: 5.176 nm
Irradiance: 10 mW/cm2
Absorption cross-section: 1e-15 cm2
Absorbed photons per dot: 21.14 1/s
Units removed per absorbed photon: 0.01
Volume per formula unit: 0.05 nm3
Time from 6 nm to d*, formula: 2.233 h
Time from 6 nm to d*, rate equation: 2.233 h
Tail energy w: 0.025 eV
Gap rise 1 h after d*, log law: 0.0766 eV
Gap rise 1 h after d*, rate equation: 0.08283 eV
Diameter 1 h after d*: 3.525 nm
Diameter 24 h after d*: 3.315 nm
After 24 h, starts 5, 6, 3 nm: 3.3174, 3.3208, 2.9999 nm
1P-1P crossing diameter: 5.688 nm
Line width, standard deviation: 0.05 eV
Lowest line absorption / 1S peak: 0.000289
1P to 1S passage, lines only: 598.1 h
1P to 1S passage, background 0.1: 8.533 h
Wall height, both carriers: 3 eV
With finite walls: gap shift at d* -0.2535 eV, new d* 2.522 nm
With polarization: gap shift at d* 0.0548 eV, new d* 3.961 nm
With correlation: gap shift at d* -0.0202 eV, new d* 3.708 nm
With nonparabolicity: gap shift at d* -0.0803 eV, new d* 3.459 nm
d* with walls, polarization, correlation: 2.709 nm
d* if permittivity is 9: 4.036 nm
d* change, 20 K warmer at -0.4 meV/K: -0.02638 nm
Layer thickness: 0.3684 nm
Gap rise on losing one layer at d*: 0.3145 eV
Formula units in dot at d*: 562.5
every check passed
```
